# Imprint Shift from Fixed Interface Charge in a Ferroelectric Capacitor: test program

```python
# Imprint of a ferroelectric capacitor by a fixed interface charge.
# Stack, top to bottom: electrode at voltage V | passive layer (d, eps_i) |
# sheet charge s | ferroelectric (t, eps_b, polarization P) | grounded electrode.
# Fields and P are positive from top to bottom. Result under test:
#   shift of the saturated loop = -s*d/(eps0*eps_i), for any hysteresis of P.
# Electrostatics comes from a discretized Poisson equation, hysteresis from
# a set of bistable units; both are compared with the closed formulas.
import numpy as np
from scipy.constants import epsilon_0 as eps0, e as qe, hbar, m_e
from scipy.integrate import quad
from scipy.stats import norm

nm, MVcm, uC = 1e-9, 1e8, 1e-2          # SI values of nm, MV/cm, uC/cm2
d, t, eps_i, eps_b = 2 * nm, 10 * nm, 40.0, 30.0
P_sat, E_c, s = 12 * uC, 1.0 * MVcm, 2 * uC
V_drive, V_minor, lag = 3.0, 1.5, 1 * uC
sd_coercive, sd_bias = 0.15 * MVcm, 0.15 * MVcm


def solve_stack(V, P, sheet, film=t, screening=0.0, spread=False):
    """Poisson equation; returns ferroelectric field and top-electrode charge.
    screening > 0 adds Thomas-Fermi electrodes; spread=True distributes the
    free charge uniformly over the passive layer."""
    layers = [(d, eps_i, 20, None), (film, eps_b, 20, None)]
    if screening > 0:
        depth = 15 * screening
        layers = [(depth, 1.0, 300, V)] + layers + [(depth, 1.0, 300, 0.0)]
    first = 300 if screening > 0 else 0
    inner, last = first + 20, first + 40
    size = sum(layer[2] for layer in layers) + 1
    A, rhs, k = np.zeros((size, size)), np.zeros(size), 0
    for thickness, eps, cells, metal_potential in layers:
        h = thickness / cells
        for _ in range(cells):
            c = eps0 * eps / h
            A[k, k] += c
            A[k + 1, k + 1] += c
            A[k, k + 1] -= c
            A[k + 1, k] -= c
            if metal_potential is not None:
                m = eps0 * h / (2 * screening**2)
                for node in (k, k + 1):
                    A[node, node] += m
                    rhs[node] += m * metal_potential
            k += 1
    if spread:
        weights = np.ones(21) / 20
        weights[[0, -1]] /= 2
        rhs[first:inner + 1] += sheet * weights
    else:
        rhs[inner] += sheet
    rhs[inner] -= P                       # bound charge of the polarization
    rhs[last] += P
    for node, value in ((0, V), (size - 1, 0.0)):
        A[node, :] = 0
        A[node, node] = 1
        rhs[node] = value
    phi = np.linalg.solve(A, rhs)
    # charge on the top electrode equals D at the electrode/passive boundary
    h = d / 20
    D_top = eps0 * eps_i * (phi[first] - phi[first + 1]) / h
    if spread:
        D_top -= sheet / 40              # half cell of charge next to the metal
    return np.array([(phi[inner] - phi[last]) / film, D_top])


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


def numerical_shift(**options):
    """Voltage that restores the ferroelectric field after adding charge s."""
    field_per_volt = solve_stack(1, 0, 0, **{k: v for k, v in options.items()
                                             if k != "spread"})[0]
    return -solve_stack(0, 0, s, **options)[0] / field_per_volt


# ---- closed formulas against the Poisson solution ----
C_p = eps0 * eps_i / d
shift = -s / C_p
E_imprint = shift / (t + d)
t_eff = t + eps_b * d / eps_i
inner_bias = s / C_p / t_eff
E_depol = -P_sat / C_p / t_eff
assert close(numerical_shift(), shift, 1e-8)
assert close(numerical_shift(film=2 * t), shift, 1e-8)
assert close(numerical_shift(spread=True), shift / 2, 1e-8)
assert close(solve_stack(0, 0, s)[0], inner_bias, 1e-8)
assert close(solve_stack(0, P_sat, 0)[0], E_depol, 1e-8)
charge_offset = solve_stack(shift, P_sat, s)[1] - solve_stack(0, P_sat, 0)[1]
assert close(charge_offset, -s, 1e-8)

# ---- hysteresis loops ----
quantile = lambda n: norm.ppf((np.arange(n) + 0.5) / n)
coercive, bias = np.meshgrid(E_c + sd_coercive * quantile(200),
                             sd_bias * quantile(20))
coercive, bias = coercive.ravel(), bias.ravel()
E_up, E_down = bias + coercive, bias - coercive
response = np.array([solve_stack(*unit) for unit in np.eye(3)]).T


def trace_loop(amplitude, charges):
    """charges: interface charge on the first, falling and rising legs."""
    n = int(round(amplitude / 0.01))
    legs = [np.linspace(0, amplitude, n + 1),
            np.linspace(amplitude, -amplitude, 2 * n + 1),
            np.linspace(-amplitude, amplitude, 2 * n + 1)]
    state, result = -np.sign(bias), []
    for leg, charge in zip(legs, charges):
        rows = []
        for V in leg:
            drive = response[0, 0] * V + response[0, 2] * charge
            lo, hi = -1e9, 1e9
            for _ in range(36):
                E = 0.5 * (lo + hi)
                trial = np.where(E >= E_up, 1.0,
                                 np.where(E <= E_down, -1.0, state))
                if E - drive - response[0, 1] * P_sat * trial.mean() > 0:
                    hi = E
                else:
                    lo = E
            state = np.where(hi >= E_up, 1.0,
                             np.where(hi <= E_down, -1.0, state))
            P = P_sat * state.mean()
            E_f, Q = response @ np.array([V, P, charge])
            rows.append((V, P, Q, E_f))
        result.append(np.array(rows).T)
    return result[1], result[2]


def centre_and_halfwidth(loop, column):
    """Coercive voltages after centring the signal by its end points."""
    falling, rising = loop
    middle = 0.5 * (falling[column][0] + falling[column][-1])
    V_minus = np.interp(middle, falling[column][::-1], falling[0][::-1])
    V_plus = np.interp(middle, rising[column], rising[0])
    return 0.5 * (V_plus + V_minus), 0.5 * (V_plus - V_minus)


reference = trace_loop(V_drive, (0, 0, 0))
charged = trace_loop(V_drive, (s, s, s))
lagging = trace_loop(V_drive, (s, s + lag, s - lag))
for loop in (reference, charged, lagging):
    assert close(loop[0][1][0], P_sat, 1e-9)
    assert close(loop[0][1][-1], -P_sat, 1e-9)
centre0, width0 = centre_and_halfwidth(reference, 1)
centre1, width1 = centre_and_halfwidth(charged, 1)
centre2, width2 = centre_and_halfwidth(lagging, 1)
# 2 mV covers the voltage step and the finite number of bistable units
assert abs(centre0) < 2e-3
assert abs(centre1 - centre0 - shift) < 2e-3 and abs(width1 - width0) < 2e-3
assert abs(centre2 - centre0 - shift) < 2e-3
assert abs(width2 - width0 - lag / C_p) < 2e-3

# centring the electrode charge by its end points hides part of the shift
Q_centre0, Q_width0 = centre_and_halfwidth(reference, 2)
Q_shift = centre_and_halfwidth(charged, 2)[0] - Q_centre0
V_near = Q_centre0 + Q_width0 + np.array([-0.05, 0.05])
slope_c = np.diff(np.interp(V_near, reference[1][0], reference[1][2]))[0] / 0.1
slope_sat = response[1, 0]
Q_shift_formula = shift * (1 - slope_sat / slope_c)
assert abs(Q_shift - Q_shift_formula) < 3e-3

# an unsaturated loop is not shifted rigidly
minor0 = trace_loop(V_minor, (0, 0, 0))
minor1 = trace_loop(V_minor, (s, s, s))
minor_shift = centre_and_halfwidth(minor1, 1)[0] - centre_and_halfwidth(minor0, 1)[0]
assert minor0[0][1][0] < 0.95 * P_sat
assert abs(minor_shift) < 0.9 * abs(shift)

# ---- size of neglected effects ----
V_passive = np.concatenate([leg[0] - leg[3] * t for leg in charged])
E_passive = np.max(np.abs(V_passive)) / d
strength = 5 * MVcm                      # breakdown strength, optimistic for this eps_i
barrier, mass, attempt, period = 2.0, 0.2, 1e-13, 1e-3   # eV, m_e, s, s
kappa = np.sqrt(2 * mass * m_e * barrier * qe) / hbar
tunnel_time = attempt * np.exp(2 * kappa * d)
safe_thickness = np.log(period / attempt) / (2 * kappa)

# electrode screening length at which the depolarization field of the full
# polarization reaches the mean coercive field, without interface charge; the
# charge and the spread of the units make some units switch back at smaller L
L_max = (eps0 * E_c * t / (P_sat - eps0 * eps_b * E_c) - d / eps_i) / 2
assert L_max > 0
# 1e-3 covers the finite mesh inside the electrodes
assert close(solve_stack(0, P_sat, 0, screening=L_max)[0], -E_c, 1e-3)
shift_screened = -s * (d / eps_i + L_max) / eps0
assert close(numerical_shift(screening=L_max), shift_screened, 1e-3)
n_metal = 5e28                           # rough free-electron density, 1/m3
E_fermi = hbar**2 * (3 * np.pi**2 * n_metal) ** (2 / 3) / (2 * m_e)
L_free = np.sqrt(2 * eps0 * E_fermi / (3 * n_metal * qe**2))

# discrete elementary charges with images in the top electrode (lengths in nm)
density = s / qe * nm**2
unit = qe / (4 * np.pi * eps0 * eps_i * nm)
depth, image = 1.0, 1.0 + 2 * d / nm
point = lambda r: unit * (1 / np.hypot(r, depth) - 1 / np.hypot(r, image))
mean_potential = density * quad(lambda r: 2 * np.pi * r * point(r), 0, np.inf)[0]
rms_potential = np.sqrt(density * quad(lambda r: 2 * np.pi * r * point(r)**2,
                                       0, np.inf)[0])
assert close(mean_potential, -shift, 1e-5)


def show(label, value, unit_name, digits=4):
    print(f"{label}: {value:.{digits}g} {unit_name}")


show("passive thickness d", d / nm, "nm")
show("ferroelectric thickness t", t / nm, "nm")
show("passive permittivity", eps_i, "(relative)")
show("ferroelectric background permittivity", eps_b, "(relative)")
show("saturation polarization", P_sat / uC, "uC/cm2")
show("mean coercive field of the units", E_c / MVcm, "MV/cm")
show("spread of unit coercive fields", sd_coercive / MVcm, "MV/cm")
show("spread of unit bias fields", sd_bias / MVcm, "MV/cm")
show("interface charge s", s / uC, "uC/cm2")
show("interface charge number density", s / qe * 1e-4, "1/cm2")
show("drive amplitude", V_drive, "V")
show("passive capacitance C_p", C_p * 100, "uF/cm2")
show("voltage shift, formula", shift, "V")
show("voltage shift, Poisson solution", numerical_shift(), "V")
show("imprint field, formula", E_imprint / MVcm, "MV/cm")
show("imprint field for doubled t, if the loop saturates", shift / (2 * t + d) / MVcm, "MV/cm")
show("inner bias field at fixed V", inner_bias / MVcm, "MV/cm")
show("depolarization field at V=0, full P", E_depol / MVcm, "MV/cm")
show("shift, charge spread uniformly", numerical_shift(spread=True), "V")
show("loop half-width, no charge", width0, "V")
show("loop shift from simulated P", centre1 - centre0, "V")
show("positive coercive voltage with charge", centre1 + width1, "V")
show("negative coercive voltage with charge", centre1 - width1, "V")
show("slope of Q at saturation", slope_sat * 100, "uF/cm2")
show("slope of Q at coercivity", slope_c * 100, "uF/cm2")
show("shift from end-point-centred Q, simulated", Q_shift, "V")
show("shift from end-point-centred Q, formula", Q_shift_formula, "V")
show("minor-loop drive amplitude", V_minor, "V")
show("minor-loop peak P without charge", minor0[0][1][0] / uC, "uC/cm2")
show("minor-loop shift", minor_shift, "V")
show("lagging charge amplitude a", lag / uC, "uC/cm2")
show("shift with lagging charge", centre2 - centre0, "V")
show("half-width gain with lag, simulated", width2 - width0, "V")
show("half-width gain with lag, formula", lag / C_p, "V")
show("lowest voltage across passive layer", V_passive.min(), "V")
show("highest voltage across passive layer", V_passive.max(), "V")
show("peak field in passive layer", E_passive / MVcm, "MV/cm")
show("breakdown strength (optimistic input)", strength / MVcm, "MV/cm")
show("tunnel barrier (rough input)", barrier, "eV")
show("tunnel mass (rough input)", mass, "electron masses")
show("attempt time (rough input)", attempt, "s")
show("trap tunnelling time through d, untilted barrier", tunnel_time, "s", 2)
show("loop period (input)", period, "s")
show("thickness for tunnelling time = period, untilted barrier", safe_thickness / nm, "nm", 2)
show("screening length L for depolarization field = mean E_c, no charge", L_max / nm, "nm", 3)
show("shift with that L, if the loop saturates", shift_screened, "V")
show("metal electron density (rough input)", n_metal * 1e-6, "1/cm3")
show("free-electron screening length", L_free / nm, "nm", 2)
show("charge equivalent to 0.1 V work-function step", 0.1 * C_p / uC, "uC/cm2")
show("inverse square root of charge number density", density**-0.5, "nm", 3)
show("mean potential of discrete charges", mean_potential, "V")
show("rms random potential 1 nm inside film", rms_potential, "V", 2)
print("all tests passed")
```

It prints:

```
passive thickness d: 2 nm
ferroelectric thickness t: 10 nm
passive permittivity: 40 (relative)
ferroelectric background permittivity: 30 (relative)
saturation polarization: 12 uC/cm2
mean coercive field of the units: 1 MV/cm
spread of unit coercive fields: 0.15 MV/cm
spread of unit bias fields: 0.15 MV/cm
interface charge s: 2 uC/cm2
interface charge number density: 1.248e+13 1/cm2
drive amplitude: 3 V
passive capacitance C_p: 17.71 uF/cm2
voltage shift, formula: -0.1129 V
voltage shift, Poisson solution: -0.1129 V
imprint field, formula: -0.09412 MV/cm
imprint field for doubled t, if the loop saturates: -0.05134 MV/cm
inner bias field at fixed V: 0.09821 MV/cm
depolarization field at V=0, full P: -0.5893 MV/cm
shift, charge spread uniformly: -0.05647 V
loop half-width, no charge: 1.15 V
loop shift from simulated P: -0.113 V
positive coercive voltage with charge: 1.037 V
negative coercive voltage with charge: -1.263 V
slope of Q at saturation: 2.31 uF/cm2
slope of Q at coercivity: 12.82 uF/cm2
shift from end-point-centred Q, simulated: -0.09234 V
shift from end-point-centred Q, formula: -0.09258 V
minor-loop drive amplitude: 1.5 V
minor-loop peak P without charge: 4.77 uC/cm2
minor-loop shift: -0.02063 V
lagging charge amplitude a: 1 uC/cm2
shift with lagging charge: -0.1135 V
half-width gain with lag, simulated: 0.0565 V
half-width gain with lag, formula: 0.05647 V
lowest voltage across passive layer: -1.079 V
highest voltage across passive layer: 0.8824 V
peak field in passive layer: 5.394 MV/cm
breakdown strength (optimistic input): 5 MV/cm
tunnel barrier (rough input): 2 eV
tunnel mass (rough input): 0.2 electron masses
attempt time (rough input): 1e-13 s
trap tunnelling time through d, untilted barrier: 4.3e-08 s
loop period (input): 0.001 s
thickness for tunnelling time = period, untilted barrier: 3.6 nm
screening length L for depolarization field = mean E_c, no charge: 0.0224 nm
shift with that L, if the loop saturates: -0.1635 V
metal electron density (rough input): 5e+22 1/cm3
free-electron screening length: 0.06 nm
charge equivalent to 0.1 V work-function step: 1.771 uC/cm2
inverse square root of charge number density: 2.83 nm
mean potential of discrete charges: 0.1129 V
rms random potential 1 nm inside film: 0.024 V
all tests passed
```
